# Appendix: Scaling and virial relations of the quartic-quadratic ring-puckering oscillator

**Conventions.** The puckering coordinate $x$ is a length that runs over the real line, with $x=0$ at the planar ring. The reduced mass $\mu$ is constant. The Hamiltonian is

$$H=-\kappa\frac{d^2}{dx^2}+ax^4+bx^2,\qquad \kappa=\frac{\hbar^2}{2\mu},\qquad a>0,$$

with $b$ of either sign. Energies are measured from the potential at $x=0$, so levels below the top of a central barrier are negative. The levels are numbered $v=0,1,2,\dots$ in order of energy. Angle brackets denote the mean over the normalised state $v$.

## Problem 1. Two parameters instead of three

Show that a change of length scale turns the eigenvalue problem into one with a single dimensionless parameter $B$, and find how the energy scale $A$ and $B$ depend on $\mu$.

**Solution.** Put $x=sz$ with a length $s$ still to be chosen. Since $d^2/dx^2=s^{-2}d^2/dz^2$,

$$H=-\frac{\kappa}{s^2}\frac{d^2}{dz^2}+as^4z^4+bs^2z^2 .$$

The first two coefficients become equal when $\kappa/s^2=as^4$, that is, when $s=(\kappa/a)^{1/6}$. Their common value is

$$A=as^4=\kappa^{2/3}a^{1/3}=\left(\frac{\hbar^2}{2\mu}\right)^{2/3}a^{1/3}.$$

The remaining coefficient, divided by $A$, is

$$B=\frac{bs^2}{A}=\frac{b}{\kappa^{1/3}a^{2/3}} .$$

Hence

$$H=A\left(-\frac{d^2}{dz^2}+z^4+Bz^2\right),\qquad E_v=A\,\lambda_v(B),$$

where $\lambda_v(B)$ is the eigenvalue of the operator in brackets. Ratios of energy differences depend on $B$ alone, and $A$ sets their common scale.

Because $\kappa\propto\mu^{-1}$, a change of mass at fixed $a$ and $b$ gives $A\propto\mu^{-2/3}$ and $B\propto\mu^{1/3}$. The product $AB^2$ does not change.

## Problem 2. The barrier in reduced form

For $b<0$, find the positions of the minima and the barrier height $V_0$. Express $a$, $b$ and $B$ through $V_0$ and the distance $x_0$ of a minimum from the planar ring.

**Solution.** The condition $4ax^3+2bx=0$ has the roots $x=0$ and $x=\pm x_0$ with $x_0^2=-b/(2a)$. At the outer roots the second derivative is $12ax_0^2+2b=-4b>0$, so they are minima. At $x=0$ it is $2b<0$, so this point is the top of the barrier. The potential at a minimum is

$$ax_0^4+bx_0^2=\frac{b^2}{4a}-\frac{b^2}{2a}=-\frac{b^2}{4a},$$

and the barrier is therefore $V_0=b^2/(4a)$. Insertion of $b=AB/s^2$ and $a=A/s^4$ gives

$$V_0=\frac{b^2}{4a}=\frac{AB^2}{4}.$$

This is the product that Problem 1 found to be independent of mass. The inverse relations are

$$a=\frac{V_0}{x_0^4},\qquad b=-\frac{2V_0}{x_0^2},\qquad B=-2\sqrt{\frac{V_0}{A}} .$$

In the reduced coordinate the minima lie at $z^2=-B/2$, where the reduced potential is $-B^2/4$.

## Problem 3. The pure quartic oscillator

For $B=0$, derive the levels from the leading semiclassical quantisation condition and compare them with a numerical diagonalisation.

**Solution.** The reduced operator has the classical momentum $\sqrt{\lambda-z^4}$ in units with $\hbar=1$. The turning points are $\pm\lambda^{1/4}$. For two simple turning points the condition reads

$$\int_{-\lambda^{1/4}}^{\lambda^{1/4}}\sqrt{\lambda-z^4}\,dz=\pi\left(v+\tfrac12\right).$$

With $z=\lambda^{1/4}u$ the left side becomes $\lambda^{3/4}J$, where

$$J=\int_{-1}^{1}\sqrt{1-u^4}\,du=\tfrac12\,\mathrm{B}\!\left(\tfrac14,\tfrac32\right).$$

Here $\mathrm{B}(p,q)$ with two arguments is Euler's beta function, reached by the substitution $t=u^4$. Its value gives $J=$ 1.748. Therefore

$$\lambda_v(0)\simeq C\left(v+\tfrac12\right)^{4/3},\qquad C=\left(\frac{\pi}{J}\right)^{4/3},$$

with $C=$ 2.185.

For the diagonalisation, take grid points $z_i$ with spacing $\delta=1/8$ on $-5\le z\le5$. The matrix of the reduced operator is

$$h_{ii}=\frac{\pi^2}{3\delta^2}+z_i^4+Bz_i^2,\qquad h_{ij}=\frac{2(-1)^{i-j}}{\delta^2(i-j)^2}\quad(i\ne j).$$

At $B=0$ it yields the following eigenvalues.

| $v$ | Diagonalisation | Semiclassical |
|---|---|---|
| 0 | 1.060 | 0.8671 |
| 2 | 7.456 | 7.414 |
| 8 | 37.92 | 37.90 |

The semiclassical value lies below the diagonalised one by 18 percent at $v=0$ and by 0.049 percent at $v=8$. The ground level therefore has to be taken from the diagonalisation, while the power law describes the level $v=8$ to within one part in a thousand.

## Problem 4. Mean values from derivatives of the energy

Show that $\langle x^2\rangle=\partial E_v/\partial b$ at fixed $a$ and $\mu$. Then use the scaling law to obtain $\langle x^4\rangle$ and the virial relation.

**Solution.** Let $\psi$ be the normalised real eigenfunction of level $v$. Differentiation of $E=\langle\psi|H|\psi\rangle$ with respect to a parameter $g$ of $H$ gives

$$\frac{\partial E}{\partial g}=\left\langle\psi\left|\frac{\partial H}{\partial g}\right|\psi\right\rangle+E\,\frac{\partial}{\partial g}\langle\psi|\psi\rangle .$$

The last term vanishes because the norm is constant. This is the Hellmann–Feynman theorem. The choices $g=b$, $a$ and $\kappa$ give

$$\langle x^2\rangle=\frac{\partial E}{\partial b},\qquad \langle x^4\rangle=\frac{\partial E}{\partial a},\qquad \langle T\rangle=\kappa\frac{\partial E}{\partial\kappa},$$

where $T$ is the kinetic energy operator.

Now insert $E=A\lambda_v(B)$ and write $\lambda_v'=d\lambda_v/dB$. Since $\partial B/\partial b=s^2/A$,

$$\langle x^2\rangle=s^2\lambda_v'(B).$$

For the derivative with respect to $a$, use $A\propto a^{1/3}$ and $B\propto a^{-2/3}$:

$$a\langle x^4\rangle=\tfrac13A\lambda_v-\tfrac23AB\lambda_v'=\tfrac13\left(E-2b\langle x^2\rangle\right).$$

The last step used $AB\lambda_v'=b\langle x^2\rangle$. Rearrangement gives the virial relation

$$E=3a\langle x^4\rangle+2b\langle x^2\rangle .$$

Division by $a=A/s^4$ gives the fourth moment in reduced form,

$$\langle x^4\rangle=\frac{s^4}{3}\left(\lambda_v-2B\lambda_v'\right).$$

Both moments thus follow from the function $\lambda_v(B)$ and its slope. Subtraction of the mean potential energy from $E$ gives the kinetic energy,

$$\langle T\rangle=2a\langle x^4\rangle+b\langle x^2\rangle=\tfrac13\left(2E-b\langle x^2\rangle\right).$$

## Problem 5. Mass dependence of the tunnelling splitting

Let $\Delta=E_1-E_0$ be the splitting of the lowest pair of levels in a double well. Find its logarithmic derivative with respect to $\mu$ at fixed $a$ and $b$.

**Solution.** Because $\kappa\propto\mu^{-1}$, each level obeys

$$\mu\frac{\partial E}{\partial\mu}=-\kappa\frac{\partial E}{\partial\kappa}=-\langle T\rangle=-\tfrac13\left(2E-b\langle x^2\rangle\right).$$

Take the difference of the two levels, use $b\langle x^2\rangle=AB\lambda_v'$, and divide by $\Delta=A(\lambda_1-\lambda_0)$:

$$\sigma\equiv\frac{\partial\ln\Delta}{\partial\ln\mu}=-\frac13\left[2-B\,\frac{\lambda_1'-\lambda_0'}{\lambda_1-\lambda_0}\right].$$

If $B<0$ and $\lambda_1'>\lambda_0'$, both terms in the bracket are positive. The splitting then falls faster with mass than the factor $A\propto\mu^{-2/3}$ does.

## Problem 6. Rotational constants in the puckering levels

A rotational constant of the rigid ring at puckering $x$ is $R(x)$, in frequency units. Take the puckering as separable from the other vibrations, leave out its coupling to the rotation, and find how the averaged constant $R_v=\langle R(x)\rangle$ varies with $v$.

**Solution.** Reflection in the plane of the planar ring changes $x$ into $-x$ and leaves the moments of inertia unchanged. Hence $R(x)$ is even. Retain its terms up to fourth order:

$$R(x)=R_{\mathrm p}+r_2x^2+r_4x^4 ,$$

where $R_{\mathrm p}$ belongs to the planar ring. Averaging with the moments of Problem 4 and subtracting the value for $v=0$ gives

$$R_v-R_0=r_2s^2\left(\lambda_v'-\lambda_0'\right)+\frac{r_4s^4}{3}\left[\lambda_v-\lambda_0-2B\left(\lambda_v'-\lambda_0'\right)\right].$$

Once $r_2$ and $r_4$ are given, the puckering energies and their slopes fix the variation. For the lowest pair the same result reads

$$R_1-R_0=r_2\frac{\partial\Delta}{\partial b}+r_4\frac{\partial\Delta}{\partial a}.$$

The difference of the rotational constants within the pair is thus a measure of how the tunnelling splitting responds to the potential.

## Problem 7. A model oscillator for cyclopentene

Apply the relations to a model of the ring puckering of cyclopentene. The assumed parameters are a barrier $V_0/(hc)$ of 230 cm⁻¹, minima at $x_0=$ 0.13 Å and a reduced mass of 120 amu. The assumed expansion coefficients of one rotational constant are $r_2=$ 2000 MHz Å⁻² and $r_4=$ 5000 MHz Å⁻⁴. Find the reduced parameters, the levels up to $v=5$, the mass sensitivity of the splitting and the variation of the rotational constant.

**Solution.** All results below belong to this model.

*Reduced parameters.* Problem 2 gives $a/(hc)=$ 8.05 × 10⁵ cm⁻¹ Å⁻⁴ and $b/(hc)=$ −2.72 × 10⁴ cm⁻¹ Å⁻². From Problem 1 the length scale is $s=$ 0.0747 Å, the energy scale is $A/(hc)=$ 25.1 cm⁻¹, and $B=$ −6.05. As a check, $AB^2/(4hc)$ returns 230 cm⁻¹, the assumed barrier.

*Levels and slopes.* The matrix of Problem 3, with this value of $B$, supplies $\lambda_v$. The slope $\lambda_v'$ is the mean of $z^2$ over the corresponding eigenvector, by Problem 4. The last column follows from Problem 6.

| $v$ | $\lambda_v$ | $\lambda_v'$ | $(E_v-E_0)/(hc)$ in cm⁻¹ | $R_v-R_0$ in MHz |
|---|---|---|---|---|
| 0 | −5.879 | 2.669 | 0 | 0 |
| 1 | −5.840 | 2.726 | 0.968 | 0.673 |
| 2 | −0.7991 | 1.540 | 128 | −13.1 |
| 3 | 0.2606 | 2.339 | 154 | −3.58 |
| 4 | 3.575 | 2.125 | 238 | −5.92 |
| 5 | 6.757 | 2.650 | 318 | 0.437 |

The top of the barrier corresponds to $\lambda=0$, so the levels $v=0$ and $v=1$ lie below it. They form a tunnelling pair: their separation is less than one twentieth of the gap between $v=1$ and $v=2$.

*Amplitude.* In the ground level $\langle x^2\rangle^{1/2}=s\sqrt{\lambda_0'}=$ 0.122 Å, which is smaller than $x_0$.

*Mass sensitivity.* Problem 5 gives $\sigma=$ −3.64. To first order, a small fractional increase $\varepsilon$ of the reduced mass changes the splitting by the fraction $\sigma\varepsilon$.

*Rotational constant.* For $v=2$ the quadratic term contributes −12.6 MHz and the quartic term −0.446 MHz. Their sum is the entry −13.1 MHz in the table.

The slopes satisfy $\lambda_1'>\lambda_0'$, $\lambda_2'<\lambda_0'$ and $\lambda_3'>\lambda_2'$. The mean square puckering therefore rises from $v=0$ to $v=1$, falls to below its initial value at $v=2$, and rises again at $v=3$. With the assumed positive coefficients, the rotational constant follows the same zigzag over these four levels.